# Median switching field of a linearly lowered barrier under a field ramp: a numerical check

```python
"""
Median switching field of a region that switches once, irreversibly.
Barrier U(E) = U0 - p E, rate r = nu0 exp(-U/kT), field E = R t from zero.
Result under test:  E_med = E_T ln(1 + R/R_x),
  E_T = kT/p, r0 = nu0 exp(-U0/kT), R_x = r0 E_T / ln 2,
valid while the barrier exists at the median (E_med <= E_b = U0/p).
Units: field MV/cm, energy eV, time s, ramp rate R in MV/cm/s.
Above E_b the rate is taken to saturate at nu0.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

LN2 = np.log(2.0)
K_B = const.k / const.e                  # eV/K
FIELD = 1e8                              # V/m in one MV/cm

# Rough typical values for a hafnium zirconium oxide film
temperature = 300.0                      # K
polarization = 0.20                      # C/m^2
nucleus_volume = 2.5e-27                 # m^3
U0 = 1.2                                 # eV
nu0 = 1e12                               # 1/s
amplitude = 3.0                          # MV/cm, triangular drive
thickness = 10e-9                        # m
permittivity = 30.0                      # relative
screening_gap = 0.1e-9                   # m, equivalent film thickness
breakdown = 4.0                          # MV/cm
wall_speed = 1.0                         # m/s
grain_size = 10e-9                       # m
barrier_spread = 0.05                    # standard deviation / U0

p = 2 * polarization * nucleus_volume * FIELD / const.e   # eV/(MV/cm)
kT = K_B * temperature
E_T = kT / p
E_b = U0 / p
r0 = nu0 * np.exp(-U0 / kT)
R_x = r0 * E_T / LN2
R_max = nu0 * E_T * (1 - np.exp(-U0 / kT)) / LN2

nodes, weights = np.polynomial.legendre.leggauss(200)


def linear_barrier(E):
    return np.clip(U0 - p * E, 0.0, None)


def curved_barrier(E):
    return U0 * np.clip(1 - E / E_b, 0.0, None) ** 1.5


def hazard(E, R, barrier=linear_barrier, T=temperature, start=0.0):
    """Integral of rate over time, by quadrature, split at E_b."""
    total = 0.0
    for a, b in ((start, min(E, E_b)), (E_b, E)):
        if b > a:
            field = 0.5 * (b - a) * nodes + 0.5 * (a + b)
            rate = nu0 * np.exp(-barrier(field) / (K_B * T))
            total += 0.5 * (b - a) * np.dot(weights, rate) / R
    return total


def numerical_median(R, barrier=linear_barrier, T=temperature, start=0.0):
    """Local field at which the survival probability is one half."""
    def mismatch(E):
        return np.log1p(hazard(E, R, barrier, T, start) / LN2) - LN2
    return brentq(mismatch, start, 10 * E_b, xtol=1e-15, rtol=1e-13)


def formula_median(R, barrier0=U0, dipole=p, T=temperature):
    scale = K_B * T / dipole
    zero_rate = nu0 * np.exp(-barrier0 / (K_B * T))
    return scale * np.log1p(R * LN2 / (zero_rate * scale))


# Exact median against quadrature, over the whole range of validity
worst = 0.0
for R in [1e-3 * R_x, 0.1 * R_x, R_x, 10 * R_x, 1e3 * R_x,
          1.0, 1e4, 1e7, 0.5 * R_max, 0.999 * R_max]:
    exact, derived = numerical_median(R), formula_median(R)
    worst = max(worst, abs(exact / derived - 1))
assert worst < 1e-8
assert numerical_median(0.999 * R_max) < E_b < numerical_median(1.001 * R_max)

# Slow limit: constant zero-field rate, median linear in R
slow = 1e-3 * R_x
assert abs(numerical_median(slow) / (slow * LN2 / r0) - 1) < 1e-3

# Logarithmic law: sign and bound of its error
for x in (3.0, 10.0, 100.0):
    log_law = E_b - E_T * np.log(nu0 * E_T / (x * R_x * LN2))
    gap = numerical_median(x * R_x) - log_law
    assert 0 < gap < E_T / x
    assert abs(gap - E_T * np.log1p(1 / x)) < 1e-8 * E_T

# Slope against ln R by finite differences
for x in (0.1, 1.0, 10.0, 1e12):
    h = 1e-3
    slope = (numerical_median(x * R_x * np.exp(h))
             - numerical_median(x * R_x * np.exp(-h))) / (2 * h)
    assert abs(slope / (E_T * x / (1 + x)) - 1) < 1e-5

# End of the logarithm when the rate saturates at nu0
fast = 3 * R_max
saturated = E_b + fast * LN2 / nu0 - E_T * (1 - np.exp(-U0 / kT))
assert abs(numerical_median(fast) / saturated - 1) < 1e-8

# Most probable switching field from the numerical density
R_ref = 4 * amplitude * 1e3              # 1 kHz triangular drive
median_ref = numerical_median(R_ref)


def minus_log_density(E):
    return linear_barrier(E) / kT + hazard(E, R_ref)


mode = minimize_scalar(minus_log_density, method="bounded",
                       bounds=(median_ref - 3 * E_T, median_ref + 3 * E_T),
                       options={"xatol": 1e-10}).x
assert abs(mode - E_T * np.log(R_ref / (r0 * E_T))) < 1e-4 * E_T
assert abs(mode - median_ref + E_T * np.log(LN2)) < 1e-4 * E_T

# Random switching events in small time steps
rng = np.random.default_rng(7)
samples = 20000
step = 0.01 * E_T
alive, E_now, switched = samples, 0.0, []
while alive > 0:
    middle = E_now + 0.5 * step
    chance = nu0 * np.exp(-linear_barrier(middle) / kT) * step / R_ref
    events = int(np.count_nonzero(rng.random(alive) < chance))
    switched.extend([middle] * events)
    alive -= events
    E_now += step
q10, sim_median, q90 = np.quantile(switched, [0.1, 0.5, 0.9])
width = E_T * np.log(np.log(10) / np.log(10 / 9))
# tolerances: about five standard errors of the sample quantiles
assert abs(sim_median - formula_median(R_ref)) < 0.05 * E_T
assert abs((q90 - q10) - width) < 0.12 * E_T

# Neglected effects for the 1 kHz drive
curved = numerical_median(R_ref, curved_barrier)
p_local = 1.5 * U0 / E_b * np.sqrt(1 - curved / E_b)
U0_local = float(curved_barrier(curved)) + p_local * curved
tangent = formula_median(R_ref, U0_local, p_local)
assert abs(tangent - curved) < 0.1 * kT / p_local

T_hot = 358.15
hot = numerical_median(R_ref, T=T_hot)
assert abs(hot / formula_median(R_ref, T=T_hot) - 1) < 1e-8

E_dep = (polarization * screening_gap
         / (const.epsilon_0 * permittivity * (thickness + screening_gap))
         / FIELD)
biased = numerical_median(R_ref, start=E_dep) - E_dep

z = np.linspace(-6, 6, 2401)
gauss = np.exp(-z * z / 2)
gauss /= gauss.sum()
factor = np.exp(-z * barrier_spread * U0 / kT)


def ensemble_field(survival):
    def mismatch(E):
        return np.dot(gauss, np.exp(-hazard(E, R_ref) * factor)) - survival
    return brentq(mismatch, 0.0, E_b)


spread_median = ensemble_field(0.5)
spread_width = ensemble_field(0.1) - ensemble_field(0.9)

theta = const.h * nu0 / (const.k * temperature)
tunnel_shift = -E_T * np.log(1 + theta**2 / 24)
crossover = const.h * nu0 / (2 * np.pi * const.k)
back_hops = r0 * E_T / R_ref
growth_time = grain_size / wall_speed

print("INPUTS (rough typical values)")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"polarization {polarization*100:.0f} uC/cm2")
print(f"nucleus volume {nucleus_volume*1e27:.1f} nm3")
print(f"zero-field barrier U0 {U0:.2f} eV = {U0/kT:.2f} kT")
print(f"attempt rate nu0 {nu0:.1e} 1/s")
print(f"drive amplitude {amplitude:.1f} MV/cm")
print("DERIVED")
print(f"p = {p:.4f} eV per MV/cm")
print(f"E_T = {E_T:.5f} MV/cm")
print(f"E_b = {E_b:.4f} MV/cm")
print(f"r0 = {r0:.3e} 1/s")
print(f"zero-field median life {LN2/r0:.3e} s = "
      f"{LN2/r0/const.year:.2f} years")
print(f"R_x = {R_x:.3e} MV/cm/s")
print(f"R_max = {R_max:.3e} MV/cm/s")
print(f"ramp for residual barrier 5 kT: "
      f"{nu0*E_T*np.exp(-5)/LN2:.3e} MV/cm/s")
print(f"slope per decade {E_T*np.log(10):.4f} MV/cm")
print("MEDIANS: drive, ramp, quadrature, formula, residual barrier")
for name, frequency in (("1 Hz", 1.0), ("1 kHz", 1e3), ("1 MHz", 1e6)):
    R = 4 * amplitude * frequency
    med = formula_median(R)
    print(f"{name}: {R:.2e} MV/cm/s, {numerical_median(R):.4f}, "
          f"{med:.4f} MV/cm, {(U0-p*med)/kT:.2f} kT")
print(f"1 kHz median voltage {median_ref*FIELD*thickness:.3f} V")
print(f"1 kHz log-law error bound {E_T*R_x/R_ref:.1e} MV/cm")
print("CROSSOVER: R/R_x, exact median/E_T, log law/E_T")
for x in (0.1, 1.0, 10.0, 100.0):
    print(f"{x:.1f}: {numerical_median(x*R_x)/E_T:.4f}, {np.log(x):.4f}")
print(f"largest relative formula error {worst:.1e}")
print("DISTRIBUTION at 1 kHz")
print(f"most probable field {mode:.4f} MV/cm")
print(f"10-90% width {width:.4f} MV/cm = {width/E_T:.3f} E_T")
print(f"simulated median {sim_median:.4f}, width {q90-q10:.4f} MV/cm "
      f"({samples} events)")
print(f"saturated-rate median at 3 R_max {saturated:.4f} MV/cm")
print("NEGLECTED EFFECTS at 1 kHz")
print(f"3/2-power barrier: median {curved:.4f} MV/cm, "
      f"shift {curved-median_ref:+.4f}")
print(f"its tangent-line formula {tangent:.4f} MV/cm, "
      f"local E_T {kT/p_local:.5f}")
print(f"at {T_hot:.2f} K: median {hot:.4f} MV/cm, "
      f"shift {hot-median_ref:+.4f}")
print(f"film {thickness*1e9:.0f} nm, permittivity {permittivity:.0f}, "
      f"screening gap {screening_gap*1e9:.1f} nm")
print(f"constant depolarizing field {E_dep:.4f} MV/cm, "
      f"median shift {biased-median_ref:+.4f}")
print(f"life factor from that field {np.exp(-E_dep/E_T):.3f}")
print(f"barrier spread {100*barrier_spread:.0f}%: median "
      f"{spread_median:.4f}, 10-90% width {spread_width:.4f} MV/cm")
print(f"growth over {grain_size*1e9:.0f} nm at {wall_speed:.0f} m/s: "
      f"{growth_time*1e9:.0f} ns")
print(f"field rise during full growth: 1 kHz {R_ref*growth_time:.1e}, "
      f"1 MHz {1e3*R_ref*growth_time:.3f} MV/cm")
print(f"tunnelling shift {tunnel_shift:.1e} MV/cm, "
      f"crossover {crossover:.1f} K")
print(f"upper bound on expected back-switches, whole ramp {back_hops:.1e}")
print(f"rough breakdown {breakdown:.1f} MV/cm; median/breakdown "
      f"{median_ref/breakdown:.3f}, peak/breakdown {amplitude/breakdown:.2f}")
print("OK")
```

Printed output:

```
INPUTS (rough typical values)
temperature 300 K, kT = 0.02585 eV
polarization 20 uC/cm2
nucleus volume 2.5 nm3
zero-field barrier U0 1.20 eV = 46.42 kT
attempt rate nu0 1.0e+12 1/s
drive amplitude 3.0 MV/cm
DERIVED
p = 0.6242 eV per MV/cm
E_T = 0.04142 MV/cm
E_b = 1.9226 MV/cm
r0 = 6.932e-09 1/s
zero-field median life 9.999e+07 s = 3.17 years
R_x = 4.143e-10 MV/cm/s
R_max = 5.976e+10 MV/cm/s
ramp for residual barrier 5 kT: 4.026e+08 MV/cm/s
slope per decade 0.0954 MV/cm
MEDIANS: drive, ramp, quadrature, formula, residual barrier
1 Hz: 1.20e+01 MV/cm/s, 0.9978, 0.9978 MV/cm, 22.33 kT
1 kHz: 1.20e+04 MV/cm/s, 1.2839, 1.2839 MV/cm, 15.42 kT
1 MHz: 1.20e+07 MV/cm/s, 1.5700, 1.5700 MV/cm, 8.51 kT
1 kHz median voltage 1.284 V
1 kHz log-law error bound 1.4e-15 MV/cm
CROSSOVER: R/R_x, exact median/E_T, log law/E_T
0.1: 0.0953, -2.3026
1.0: 0.6931, 0.0000
10.0: 2.3979, 2.3026
100.0: 4.6151, 4.6052
largest relative formula error 4.6e-12
DISTRIBUTION at 1 kHz
most probable field 1.2991 MV/cm
10-90% width 0.1278 MV/cm = 3.084 E_T
simulated median 1.2834, width 0.1272 MV/cm (20000 events)
saturated-rate median at 3 R_max 2.0055 MV/cm
NEGLECTED EFFECTS at 1 kHz
3/2-power barrier: median 1.0027 MV/cm, shift -0.2812
its tangent-line formula 1.0019 MV/cm, local E_T 0.03992
at 358.15 K: median 1.1513 MV/cm, shift -0.1326
film 10 nm, permittivity 30, screening gap 0.1 nm
constant depolarizing field 0.0745 MV/cm, median shift -0.0745
life factor from that field 0.165
barrier spread 5%: median 1.2772, 10-90% width 0.2798 MV/cm
growth over 10 nm at 1 m/s: 10 ns
field rise during full growth: 1 kHz 1.2e-04, 1 MHz 0.120 MV/cm
tunnelling shift -4.4e-05 MV/cm, crossover 7.6 K
upper bound on expected back-switches, whole ramp 2.4e-14
rough breakdown 4.0 MV/cm; median/breakdown 0.321, peak/breakdown 0.75
OK
```
